**Series thermopower: temperature drops against electrical resistances**

The program tests $S_{\rm eff}=\sum S_iD_i/\sum D_i=\sum S_iW_i/\sum W_i$, where $S_i$ is the Seebeck coefficient, $D_i$ the open-circuit temperature drop and $W_i$ the thermal resistance of element $i$. It solves charge and heat conservation on random chains and asserts the thermal weighting, Kelvin's relation and the extra Peltier resistance. It also asserts that changing only the electrical resistances $R_i$ leaves $S_{\rm eff}$ unchanged, and that resistance weighting is right when $W_i/R_i$ is common to all elements. Further assertions cover the depletion width, emission over the barrier, the minimum of the tunnelling exponent, parallel side walls and heat exchange with a substrate. For the rough ZnO film model, the boundary holds 92.0% of the electrical resistance but takes 24.4% of the temperature drop. The formula and the coupled network both give −416.1 µV/K, while resistance weighting gives −753.7 µV/K. The output also lists rough estimates of shifts from neglected effects, two of which are unreliable for this barrier. The +15 µV/K for unequal electron and lattice temperatures assumes a uniform carrier density. With the barrier's own density profile and the core's electronic thermal resistance, the shift is about −13 µV/K at the same exchange time. The +1.2 µV/K for tunnelling takes the energy at the minimum of the exponent. The mean energy carried, found from the exact transmission, lies 22 meV lower than without tunnelling and gives about +7 µV/K.

## Numerical verification

```python
"""
Result under test: a series chain of grains and boundaries has
    S_eff = sum(S_i D_i)/sum(D_i) = sum(S_i W_i)/sum(W_i),
D_i = temperature drop at zero electric current, W_i = thermal resistance,
S_i = Seebeck coefficient. Electrical resistances R_i do not enter.
Drops are left minus right; V = R I - S D and Q = T S I + D/W.
All resistances are for unit area. Example: a rough model of a ZnO film.
Internal units are SI; e2 is the Gaussian e^2 expressed in J m.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

e, k, hbar, h = const.e, const.k, const.hbar, const.h
e2 = e**2 / (4 * np.pi * const.epsilon_0)


def linear_response(R, S, W, T):
    """Solve charge and heat conservation at every inner node.
    Returns the matrix taking (V, D) at the ends to (I, Q)."""
    n = len(R)
    B = np.zeros((n, n + 1))
    B[np.arange(n), np.arange(n)] = 1
    B[np.arange(n), np.arange(n) + 1] = -1
    g = 1 / R

    def block(c):
        return B.T @ (c[:, None] * B)

    K = np.block([[block(g), block(g * S)],
                  [block(T * S * g), block(T * S**2 * g + 1 / W)]])
    inner = np.r_[1:n, n + 2:2 * n + 1]
    ends = np.array([0, n + 1])
    X = np.linalg.solve(K[np.ix_(inner, inner)], -K[np.ix_(inner, ends)])
    return K[np.ix_(ends, ends)] + K[np.ix_(ends, inner)] @ X


def seebeck(M):
    return M[0, 1] / M[0, 0]


# General law on strongly coupled random chains
rng = np.random.default_rng(4)
for trial in range(5):
    R = rng.uniform(0.1, 10, 9)
    W = rng.uniform(0.1, 10, 9)
    S = rng.uniform(-1, 1, 9)
    T0 = 1.5
    M = linear_response(R, S, W, T0)
    S_w = np.sum(S * W) / W.sum()
    assert abs(seebeck(M) - S_w) < 1e-9
    assert abs(M[1, 0] / M[0, 0] - T0 * S_w) < 1e-9
    R_iso = R.sum() + T0 * np.sum(W * (S - S_w)**2)
    assert abs(1 / M[0, 0] / R_iso - 1) < 1e-9
    K_open = M[1, 1] - M[1, 0] * M[0, 1] / M[0, 0]
    assert abs(K_open * W.sum() - 1) < 1e-9
    R_new = R * rng.uniform(0.1, 10, 9)
    assert abs(seebeck(linear_response(R_new, S, W, T0)) - S_w) < 1e-9
    W_new = W.copy()
    W_new[0] *= 5
    assert abs(seebeck(linear_response(R, S, W_new, T0)) - S_w) > 1e-4
    # common ratio of thermal to electrical resistance
    S_r = np.sum(S * R) / R.sum()
    assert abs(seebeck(linear_response(R, S, 2 * R, T0)) - S_r) < 1e-9

# Rough film parameters
T = 300.0
L = 200e-9
n_e = 5e23
phi_b = 0.15 * e
mass_ratio, eps = 0.28, 8.5
m = mass_ratio * const.m_e
mobility = 50e-4
kappa = 10.0
r_core = 2e-9
kT = k * T


def density_of_states(temp):
    return 2 * (m * k * temp / (2 * np.pi * hbar**2))**1.5


def width(charge_density):
    return np.sqrt(eps * phi_b / (2 * np.pi * e2 * charge_density))


def grain_seebeck(temp):
    return -(k / e) * (2 + np.log(density_of_states(temp) / n_e))


def film_seebeck(temp, w_dep, r):
    mean_phi = phi_b * (2 * w_dep / 3 + kappa * r) / (L + kappa * r)
    return grain_seebeck(temp) - mean_phi / (e * temp)


N_c = density_of_states(T)
w = width(n_e)
S_g = grain_seebeck(T)
S_core = S_g - phi_b / (e * T)
S_eff = film_seebeck(T, w, r_core)
assert 2 * w < L

# Depletion width against direct integration of Poisson's equation in SI
curv = e**2 * n_e / (eps * const.epsilon_0)
sol = solve_ivp(lambda s, y: [y[1], curv * w**2 / phi_b],
                (0, 1), [0, 0], rtol=1e-9, atol=1e-11)
assert abs(sol.y[0, -1] - 1) < 1e-6

# Core emission against integrals over modes above the barrier
v_R = np.sqrt(kT / (2 * np.pi * m))
n_core = n_e * np.exp(-phi_b / kT)
R_core = kT / (e**2 * n_core * v_R)
gap = phi_b / kT + np.log(N_c / n_e)


def window(x):
    f = 1 / (np.exp(x + gap) + 1)
    return x * f * (1 - f)


I0 = quad(window, 0, 50, epsabs=0, epsrel=1e-10)[0]
I1 = quad(lambda x: (x + gap) * window(x), 0, 50, epsabs=0,
          epsrel=1e-10)[0]
G_modes = (2 * e**2 / h) * m * kT / (2 * np.pi * hbar**2) * I0
assert abs(G_modes * R_core - 1) < 1e-3  # residual Fermi statistics
assert abs(-(k / e) * I1 / I0 / S_core - 1) < 1e-3

# Electrical resistances and resistance-weighted Seebeck coefficient
sigma = e * n_e * mobility
beta = phi_b / kT
R_dep = 2 * w / sigma * quad(lambda s: np.exp(beta * s * s), 0, 1)[0]
phi_R = (2 * w / sigma * phi_b
         * quad(lambda s: s * s * np.exp(beta * s * s), 0, 1)[0]
         + phi_b * R_core)
R_int = (L - 2 * w) / sigma
R_bound = R_dep + R_core
R_tot = R_int + R_bound
S_Rweight = S_g - phi_R / R_tot / (e * T)
W_int = (L - 2 * w) / kappa
W_bound = 2 * w / kappa + r_core
W_tot = W_int + W_bound
phi_bound = phi_b * (2 * w / 3 / kappa + r_core) / W_bound
S_bound = S_g - phi_bound / (e * T)
f_b, r_b = W_bound / W_tot, R_bound / R_tot
f_core = r_core / W_tot

# Coupled solution of the complete film cell
ns = 150
s = (np.arange(ns) + 0.5) / ns
phi_s = phi_b * s**2
R_side = w / ns / sigma * np.exp(phi_s / kT)
S_side = S_g - phi_s / (e * T)
W_side = np.full(ns, w / ns / kappa)
R_cell = np.r_[R_int, R_side, R_core, R_side[::-1]]
S_cell = np.r_[S_g, S_side, S_core, S_side[::-1]]
W_cell = np.r_[W_int, W_side, r_core, W_side[::-1]]
M = linear_response(R_cell, S_cell, W_cell, T)
S_solver = seebeck(M)
assert abs(S_solver / S_eff - 1) < 1e-4
assert abs(M[1, 0] / M[0, 0] / (T * S_eff) - 1) < 1e-4
excess = T * np.sum(W_cell * (S_cell - S_eff)**2) / R_tot
assert abs(1 / M[0, 0] / R_tot - 1) < 1e-3  # midpoint slices
assert abs(f_b * S_bound + (1 - f_b) * S_g - S_eff) < 1e-12

# Heat exchange with a glass substrate
t_film, G_contact, kappa_glass = 100e-9, 1e8, 1.1
G_sub = 1 / (1 / G_contact + L / (2 * np.pi * kappa_glass))
heal = np.sqrt(kappa * t_film / G_sub)
biot = G_sub * t_film / kappa
a = L / (2 * heal)
slope = 1 / L
amp = slope * r_core * kappa / (
    2 * np.sinh(a) + r_core * kappa * np.cosh(a) / heal)
jump = 2 * amp * np.sinh(a)


def phi_at(x):
    return phi_b * np.maximum(0, 1 - (L / 2 - np.abs(x)) / w)**2


def weighted_phi(u):
    x = L / 2 - w * (1 - u)
    return (w * phi_b * u**2
            * (slope - amp / heal * np.cosh(x / heal)))


phi_sub = 2 * quad(weighted_phi, 0, 1)[0] + phi_b * jump
S_sub = S_g - phi_sub / (e * T)
nc = 1000
dx = L / nc
x = -L / 2 + (np.arange(nc) + 0.5) * dx
A = np.zeros((nc, nc))
rhs = G_sub * dx / t_film * (-slope * x)
A[np.arange(nc), np.arange(nc)] = G_sub * dx / t_film
links = np.full(nc, kappa / dx)
links[-1] = 1 / (dx / kappa + r_core)
for i in range(nc):
    j = (i + 1) % nc
    A[i, i] += links[i]
    A[j, j] += links[i]
    A[i, j] -= links[i]
    A[j, i] -= links[i]
rhs[-1] -= links[-1]
rhs[0] += links[-1]
temp = np.linalg.solve(A, rhs)
drops = np.r_[temp[:-1] - temp[1:], temp[-1] - temp[0] + 1]
assert abs(drops.sum() - 1) < 1e-9
jump_num = drops[-1] * links[-1] * r_core
assert abs(jump_num / jump - 1) < 2e-3
phi_num = np.sum(drops * phi_at(x + dx / 2))
assert abs(phi_num / phi_sub - 1) < 5e-3  # finite cell at the core

# Unequal electron and lattice temperatures at uniform carrier density;
# the barrier's own density profile reverses the sign of the shift
tau_energy = 1e-13
L_cool = np.sqrt(mobility * kT / e * tau_energy)
felt = quad(lambda u: (1 - u)**2 * np.exp(-u * w / L_cool) * w / L_cool,
            0, 1)[0]
d_cool = f_core * phi_b * (1 - felt) / (e * T)

# Free carriers in the depletion layer
K_pois = 4 * np.pi * e2 * n_e / eps
area_pb = kT * np.sqrt(kT / (2 * K_pois)) * quad(
    lambda u: u / np.sqrt(u + np.expm1(-u)), 1e-4, beta)[0]
d_free = -2 * (area_pb - phi_b * w / 3) / (kappa * W_tot * e * T)

# Neutral donors at fixed free-carrier density
rydberg = const.value('Rydberg constant times hc in J')
E_d = rydberg * mass_ratio / eps**2
N_d = n_e + 2 * n_e**2 / N_c * np.exp(E_d / kT)
d_donor = film_seebeck(T, width(N_d), r_core) - S_eff

# Tunnelling through both sides of the barrier: minimum of the exponent.
# The mean energy carried is lowered more, so this understates the shift
E00 = hbar * np.sqrt(np.pi * e2 * n_e / (m * eps))


def cost(y):
    action = 4 * np.sqrt(2 * m * phi_b) * w / hbar * quad(
        lambda u: np.sqrt(max(u * u - y, 0)), np.sqrt(y), 1)[0]
    return beta * y + action


best = minimize_scalar(cost, bounds=(0.5, 0.99999), method='bounded',
                       options={'xatol': 1e-8}).x
assert abs(best - 1 / np.cosh(E00 / (2 * kT))**2) < 1e-3
lowering = phi_b * (1 - best)
d_tunnel = f_core * lowering / (e * T)


# Fermi statistics in the grain
def fermi(power, eta):
    return quad(lambda u: u**power / (np.exp(u - eta) + 1), 0, 60)[0]


eta = brentq(lambda z: 2 / np.sqrt(np.pi) * fermi(0.5, z) - n_e / N_c,
             -8, 3)
S_fermi = -(k / e) * (2 * fermi(1, eta) / fermi(0, eta) - eta)
d_fermi = S_fermi - S_g

# Side walls conduct in parallel; find voltage at zero total current
y = -L / 2 + (np.arange(4000) + 0.5) * L / 4000
cond = np.exp(-phi_at(y) / kT)
S_y = S_g - phi_at(y) / (e * T)
V_open = brentq(lambda v: np.sum(cond * (v + S_y)), -0.01, 0.01,
                xtol=1e-14)
d_side = -V_open - S_g
assert abs(-V_open - np.average(S_y, weights=cond)) < 1e-10

# Other sizes
mfp = 3 * mobility * np.sqrt(2 * np.pi * m * kT) / (4 * e)
kappa_e = 2 * (k / e)**2 * sigma * T
span = 20.0
mean_S = quad(lambda z: film_seebeck(z, w, r_core),
              T - span / 2, T + span / 2)[0] / span
d_span = mean_S - S_eff
S_nocore = film_seebeck(T, w, 0.0)


def show(label, value, unit, fmt='.1f'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


uV = 1e6
show("temperature", T, "K", '.0f')
show("grain period", L * 1e9, "nm", '.0f')
show("carrier density", n_e * 1e-6, "cm^-3", '.1e')
show("barrier height", phi_b / e, "eV", '.3f')
show("effective mass / electron mass", mass_ratio, "", '.2f')
show("dielectric constant", eps, "")
show("mobility", mobility * 1e4, "cm2/Vs", '.0f')
show("lattice conductivity", kappa, "W/mK")
show("core thermal resistance", r_core, "m2K/W", '.2e')
show("density of states N_c", N_c * 1e-6, "cm^-3", '.3e')
show("depletion width per side", w * 1e9, "nm", '.2f')
show("core equivalent length", kappa * r_core * 1e9, "nm")
show("interior electrical resistance", R_int * 1e4, "ohm cm2", '.3e')
show("depletion electrical resistance", R_dep * 1e4, "ohm cm2", '.3e')
show("core electrical resistance", R_core * 1e4, "ohm cm2", '.3e')
show("interior thermal resistance", W_int, "m2K/W", '.3e')
show("boundary thermal resistance", W_bound, "m2K/W", '.3e')
show("boundary share of resistance", 100 * r_b, "%")
show("boundary share of temperature drop", 100 * f_b, "%")
show("core share of temperature drop", 100 * f_core, "%", '.2f')
show("grain Seebeck", S_g * uV, "uV/K")
show("boundary Seebeck", S_bound * uV, "uV/K")
show("core Seebeck", S_core * uV, "uV/K")
show("S_eff, temperature weighted", S_eff * uV, "uV/K")
show("S_eff, coupled network", S_solver * uV, "uV/K")
show("wrong resistance-weighted S", S_Rweight * uV, "uV/K")
show("S_eff without core thermal resistance", S_nocore * uV, "uV/K")
show("relative Peltier excess resistance", excess, "", '.2e')
show("film thickness on substrate", t_film * 1e9, "nm", '.0f')
show("contact conductance", G_contact, "W/m2K", '.1e')
show("glass conductivity", kappa_glass, "W/mK")
show("combined substrate conductance", G_sub, "W/m2K", '.2e')
show("thermal healing length", heal * 1e9, "nm")
show("through-film Biot number", biot, "", '.2f')
show("core drop share on substrate", 100 * jump, "%", '.2f')
show("S_eff on substrate", S_sub * uV, "uV/K")
show("electron energy exchange time", tau_energy * 1e12, "ps", '.2f')
show("electron cooling length", L_cool * 1e9, "nm", '.2f')
show("shift, electron temperature, uniform density", d_cool * uV, "uV/K", '.2f')
show("shift, free carriers in barrier", d_free * uV, "uV/K", '.2f')
show("hydrogenic donor energy", E_d / e * 1e3, "meV")
show("total donors if partly neutral", N_d * 1e-6, "cm^-3", '.2e')
show("shift, neutral donors", d_donor * uV, "uV/K", '.2f')
show("tunnelling energy E00", E00 / e * 1e3, "meV", '.2f')
show("tunnelling exponent minimum below top", lowering / e * 1e3, "meV", '.2f')
show("shift, tunnelling, exponent minimum only", d_tunnel * uV, "uV/K", '.2f')
show("shift, Fermi statistics in grain", d_fermi * uV, "uV/K", '.2f')
show("shift, parallel side walls", d_side * uV, "uV/K", '.2f')
show("electron mean free path", mfp * 1e9, "nm", '.2f')
show("electronic heat conductivity", kappa_e, "W/mK", '.2e')
show("finite temperature span", span, "K", '.0f')
show("shift, finite temperature span", d_span * uV, "uV/K", '.3f')
print("finished without a failed check")
```

Running it gives:

```
temperature: 300 K
grain period: 200 nm
carrier density: 5.0e+17 cm^-3
barrier height: 0.150 eV
effective mass / electron mass: 0.28
dielectric constant: 8.5
mobility: 50 cm2/Vs
lattice conductivity: 10.0 W/mK
core thermal resistance: 2.00e-09 m2K/W
density of states N_c: 3.718e+18 cm^-3
depletion width per side: 16.79 nm
core equivalent length: 20.0 nm
interior electrical resistance: 4.155e-06 ohm cm2
depletion electrical resistance: 2.698e-05 ohm cm2
core electrical resistance: 2.101e-05 ohm cm2
interior thermal resistance: 1.664e-08 m2K/W
boundary thermal resistance: 5.358e-09 m2K/W
boundary share of resistance: 92.0 %
boundary share of temperature drop: 24.4 %
core share of temperature drop: 9.09 %
grain Seebeck: -345.2 uV/K
boundary Seebeck: -636.3 uV/K
core Seebeck: -845.2 uV/K
S_eff, temperature weighted: -416.1 uV/K
S_eff, coupled network: -416.1 uV/K
wrong resistance-weighted S: -753.7 uV/K
S_eff without core thermal resistance: -373.2 uV/K
relative Peltier excess resistance: 3.21e-05
film thickness on substrate: 100 nm
contact conductance: 1.0e+08 W/m2K
glass conductivity: 1.1 W/mK
combined substrate conductance: 2.57e+07 W/m2K
thermal healing length: 197.3 nm
through-film Biot number: 0.26
core drop share on substrate: 9.02 %
S_eff on substrate: -415.6 uV/K
electron energy exchange time: 0.10 ps
electron cooling length: 3.60 nm
shift, electron temperature, uniform density: 15.34 uV/K
shift, free carriers in barrier: -7.18 uV/K
hydrogenic donor energy: 52.7 meV
total donors if partly neutral: 1.53e+18 cm^-3
shift, neutral donors: 10.91 uV/K
tunnelling energy E00: 8.51 meV
tunnelling exponent minimum below top: 3.99 meV
shift, tunnelling, exponent minimum only: 1.21 uV/K
shift, Fermi statistics in grain: -1.68 uV/K
shift, parallel side walls: -2.95 uV/K
electron mean free path: 1.91 nm
electronic heat conductivity: 1.78e-03 W/mK
finite temperature span: 20 K
shift, finite temperature span: -0.002 uV/K
finished without a failed check
```
